# Friction kernel of a semi-infinite harmonic chain from two derivations: test program

```python
"""
Result under test: a particle joined by a spring K to a semi-infinite chain
(masses m, springs K) feels the velocity-friction kernel
    gamma(t) = sqrt(K m) J1(w t) / t,    w = 2 sqrt(K/m),
plus a force xi(t) set by the initial state of the chain.
Symbols: M particle mass, link = spring between particle and chain,
eta = drag spectrum, s = Laplace variable, hbar = reduced Planck constant.
The tests use finite chains with a free far end, before the echo returns.
Example: longitudinal motion of whole (100) planes of fcc nickel.
"""
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.signal import fftconvolve
from scipy.special import jv, jn_zeros
from pyscf.data.elements import MASSES


def kernel(t, m, K):
    """sqrt(Km) J1(wt)/t, written with J1(z)/z = (J0+J2)/2 to allow t=0."""
    w = 2*np.sqrt(K/m)
    z = w*np.asarray(t, dtype=float)
    return np.sqrt(K*m)*w*(jv(0, z) + jv(2, z))/2


def bath_modes(N, m, K, link):
    """Diagonalize the chain with the particle held fixed."""
    diagonal = np.full(N, 2*K)
    diagonal[0] = K + link
    diagonal[-1] = K
    squares, vectors = eigh_tridiagonal(diagonal/m, np.full(N-1, -K/m))
    freq = np.sqrt(squares)
    weight = link**2*vectors[0]**2/(m*squares)
    return freq, weight, vectors


def mode_kernel(t, freq, weight):
    return np.cos(np.outer(t, freq)) @ weight


def kicked_velocity(t, M, m, K, N):
    """v(t)/v(0) of a free end particle, from the complete chain."""
    masses = np.full(N+1, m)
    masses[0] = M
    stiffness = np.full(N+1, 2*K)
    stiffness[0] = stiffness[-1] = K
    off = -K/np.sqrt(masses[:-1]*masses[1:])
    squares, vectors = eigh_tridiagonal(stiffness/masses, off)
    freq = np.sqrt(np.clip(squares, 0, None))
    return np.cos(np.outer(t, freq)) @ vectors[0]**2


# ---------- kernel from diagonalization, in arbitrary units ----------
m, K, N = 1.7, 0.6, 400
w = 2*np.sqrt(K/m)
friction = np.sqrt(K*m)
freq, weight, _ = bath_modes(N, m, K, K)
times = np.linspace(0, 200, 801)/w
kernel_error = np.max(np.abs(mode_kernel(times, freq, weight)
                             - kernel(times, m, K)))/K
assert kernel_error < 1e-8
assert abs(weight.sum()/K - 1) < 1e-9
j = np.arange(1, N+1)
k_wave = (2*j-1)*np.pi/(2*N+1)
assert np.allclose(freq, w*np.sin(k_wave/2), rtol=1e-8)
assert np.allclose(weight, 4*K*np.cos(k_wave/2)**2/(2*N+1), atol=1e-9)

# The finite chain must depart from the law once the echo has returned.
echo_times = np.linspace(4*N, 4*N+40, 200)/w
echo_size = np.max(np.abs(mode_kernel(echo_times, freq, weight)
                          - kernel(echo_times, m, K)))/K
assert echo_size > 100*kernel_error and echo_size > 1e-3

# Long-time form
late = np.linspace(300, 600, 1001)/w
envelope = friction*np.sqrt(2/(np.pi*w))*late**-1.5
late_difference = (mode_kernel(late, freq, weight)
                   - envelope*np.cos(w*late - 3*np.pi/4))
assert np.max(np.abs(late_difference)/envelope) < 0.01

# Laplace transform, for equal and unequal link springs
for link in (K, K/2, 2*K):
    f_link, g_link, _ = bath_modes(N, m, K, link)
    for s in np.array([0.05, 0.3, 1.0, 3.0])*w:
        numeric = np.sum(g_link*s/(s**2 + f_link**2))
        half = 1 + m*s**2/(2*K)
        decay = half - np.sqrt(half**2 - 1)
        A = K*(1/decay - 1)
        assert abs(numeric/(link*A/(s*(link+A))) - 1) < 1e-6
        if link == K:
            closed = m/2*(np.sqrt(s**2+w**2) - s)
            assert abs(numeric/closed - 1) < 1e-6
f_weak, g_weak, _ = bath_modes(N, m, K, K/2)
weak_shape = mode_kernel(times, f_weak, g_weak)/(K/2)
assert np.max(np.abs(weak_shape - kernel(times, m, K)/K)) > 0.1
# Zero-frequency friction does not depend on the link spring.
f_long, g_long, _ = bath_modes(1500, m, K, K/2)
s = 0.003*w
assert abs(np.sum(g_long*s/(s**2+f_long**2))/friction - 1) < 0.02

# ---------- absorbed power under a sinusoidal velocity ----------
dz = 2*np.pi/128
t_drive = np.arange(12288)*dz/w
g_drive = mode_kernel(t_drive, freq, weight)
for ratio in (0.5, 1.25):
    v = np.cos(ratio*w*t_drive)
    drag = fftconvolve(g_drive, v)[:len(v)]
    drag = (drag - 0.5*g_drive*v[0] - 0.5*g_drive[0]*v)*dz/w
    power = np.mean((drag*v)[-5120:])
    eta = m/2*np.sqrt(max(w**2-(ratio*w)**2, 0))
    assert abs(power - eta/2) < 2e-3*friction

# ---------- full Newton dynamics with a nonlinear particle potential ----------
rng = np.random.default_rng(4)
N_dyn, M = 100, 2.3
dt, steps = 0.01/w, 6000
x = rng.normal(size=N_dyn+1)
v = rng.normal(size=N_dyn+1)
x_start, v_start = x.copy(), v.copy()
masses = np.full(N_dyn+1, m)
masses[0] = M


def all_forces(pos):
    tension = K*np.diff(pos)
    force = np.zeros_like(pos)
    force[:-1] += tension
    force[1:] -= tension
    force[0] -= 0.3*pos[0] + 0.2*pos[0]**3
    return force


acc = all_forces(x)/masses
link_force, particle_v = np.empty(steps), np.empty(steps)
for i in range(steps):
    link_force[i] = K*(x[1]-x[0])
    particle_v[i] = v[0]
    v = v + 0.5*dt*acc
    x = x + dt*v
    acc = all_forces(x)/masses
    v = v + 0.5*dt*acc
t_dyn = np.arange(steps)*dt
f_dyn, _, modes = bath_modes(N_dyn, m, K, K)
q0 = modes.T @ (x_start[1:]-x_start[0])
p0 = modes.T @ v_start[1:]
phase = np.outer(t_dyn, f_dyn)
xi = K*(np.cos(phase) @ (modes[0]*q0)
        + np.sin(phase) @ (modes[0]*p0/f_dyn))
g_dyn = kernel(t_dyn, m, K)
memory = fftconvolve(g_dyn, particle_v)[:steps]
memory = (memory - 0.5*g_dyn*particle_v[0]
          - 0.5*g_dyn[0]*particle_v)*dt
langevin_error = (np.max(np.abs(link_force-(xi-memory)))
                  / np.max(np.abs(link_force)))
assert langevin_error < 2e-3

# Noise commutator: mode propagator against the derivative of the kernel
t_com = np.linspace(0.1, 100, 500)/w
commutator_over_i = -np.sin(np.outer(t_com, freq)) @ (weight*freq)
kernel_slope = -friction*w*jv(2, w*t_com)/t_com
assert np.max(np.abs(commutator_over_i-kernel_slope)) < 1e-7*K*w

# ---------- recoil of the end particle ----------
t_short = np.linspace(0, 20, 401)/w
v_equal = kicked_velocity(t_short, m, m, K, N)
assert np.max(np.abs(v_equal-kernel(t_short, m, K)/K)) < 1e-8
local_error_equal = np.max(np.abs(v_equal-np.exp(-friction*t_short/m)))
M_heavy = 20*m
t_heavy = np.linspace(0, 120, 601)/w
v_heavy = kicked_velocity(t_heavy, M_heavy, m, K, N)
local_error_heavy = np.max(np.abs(
    v_heavy-np.exp(-friction*t_heavy/M_heavy)))
assert local_error_equal > 0.1 and local_error_heavy < 0.05

# ---------- nickel planes: eV, angstrom, fs, K ----------
K_ni = 4.5
mass_u = MASSES[28]
m_ni = mass_u*const.atomic_mass*1e10/const.e
w_ni = 2*np.sqrt(K_ni/m_ni)
friction_ni = np.sqrt(K_ni*m_ni)
hbar = const.hbar/const.e*1e15
kB = const.k/const.e
T = 300.0
a = 3.5
C11_rough = 1.6
K2 = (C11_rough*a-K_ni)/4


def fcc_stiffness(q, k1, k2):
    """Bulk matrix m*omega^2 for central bonds, wavevector along [100]."""
    result = np.zeros((3, 3))
    for n in itertools.product((-2, -1, 0, 1, 2), repeat=3):
        length2 = sum(i*i for i in n)
        bond = k1 if length2 == 2 else 0.0
        if length2 == 4 and max(map(abs, n)) == 2:
            bond = k2
        unit = np.array(n)/np.sqrt(length2) if length2 else np.zeros(3)
        result += bond*np.outer(unit, unit)*(1-np.cos(q*n[0]*a/2))
    return result


for q in np.array([0.2, 0.9, 1.7])/a:
    matrix = fcc_stiffness(q, K_ni/2, 0)
    assert abs(matrix[0, 0]-m_ni*w_ni**2*np.sin(q*a/4)**2) < 1e-10
    assert np.max(np.abs(matrix[0, 1:])) < 1e-12
q_small = 1e-3/a
speed2 = fcc_stiffness(q_small, K_ni/2, K2)[0, 0]/(m_ni*q_small**2)
assert abs(4*m_ni/a**3*speed2/C11_rough - 1) < 1e-5

# Low-frequency drag when second-neighbour planes are also coupled
n_far = 800
full = np.zeros((n_far+1, n_far+1))
for distance, spring in ((1, K_ni), (2, K2)):
    for i in range(n_far+1-distance):
        e = i+distance
        full[i, i] += spring
        full[e, e] += spring
        full[i, e] -= spring
        full[e, i] -= spring
s = 0.005*w_ni
inner = full[1:, 1:] + m_ni*s**2*np.eye(n_far)
drag_far = (full[0, 0]
            - full[0, 1:] @ np.linalg.solve(inner, full[1:, 0]))/s
friction_far = np.sqrt(m_ni*(K_ni+4*K2))
assert abs(drag_far/friction_far - 1) < 0.02

# Quantum noise: spectral integral against finite-chain mode variances
f_ni, g_ni, _ = bath_modes(N, m_ni, K_ni, K_ni)


def mode_energy(omega, temperature):
    if temperature == 0:
        return hbar*omega/2
    return hbar*omega/2/np.tanh(hbar*omega/(2*kB*temperature))


def noise_variance(temperature):
    def integrand(angle):
        omega = w_ni*np.sin(angle)
        eta = m_ni/2*w_ni*np.cos(angle)
        return eta*mode_energy(omega, temperature)*w_ni*np.cos(angle)
    return 2/np.pi*quad(integrand, 0, np.pi/2)[0]


for temperature in (0, T, 5000.0):
    chain_variance = np.sum(g_ni*mode_energy(f_ni, temperature))
    assert abs(chain_variance/noise_variance(temperature)-1) < 1e-4
zero_variance = 2*K_ni*hbar*w_ni/(3*np.pi)
assert abs(noise_variance(0)/zero_variance-1) < 1e-8
assert abs(noise_variance(5000.0)/(kB*5000*K_ni)-1) < 1e-3

# Rough inputs for neglected effects
expansion, gruneisen, lifetime = 1.3e-5, 2.0, 2000.0
first_zero = jn_zeros(1, 1)[0]/w_ni
softening = gruneisen*3*expansion*T
lifetime_loss = 1-np.exp(-first_zero/(2*lifetime))
tail = np.sqrt(2/np.pi)*2/(w_ni*1000)**1.5

print("TESTS")
print(f"kernel, chain vs formula, max error / K: {kernel_error:.1e}")
print(f"Newton vs Langevin force, relative error: {langevin_error:.1e}")
print(f"memoryless recoil error, M=m: {local_error_equal:.3f}")
print(f"memoryless recoil error, M=20m: {local_error_heavy:.3f}")
print("NICKEL (100) PLANES")
print(f"spring K (rough input): {K_ni:.1f} eV/angstrom^2")
print(f"bond spring k=K/2: {K_ni/2:.2f} eV/angstrom^2")
print(f"atomic mass: {mass_u:.2f} u")
print(f"mass m: {m_ni:.1f} eV fs^2/angstrom^2")
print(f"band-top angular frequency w: {w_ni:.5f} rad/fs")
print(f"band-top quantum hbar*w: {hbar*w_ni:.4f} eV")
print(f"band-top ordinary frequency: {w_ni/(2*np.pi)*1000:.2f} THz")
print(f"sqrt(Km): {friction_ni:.2f} eV fs/angstrom^2")
print(f"drag spectrum at w/2: {m_ni/2*w_ni*np.sqrt(.75):.2f} "
      "eV fs/angstrom^2")
print(f"first zero of kernel: {first_zero:.2f} fs")
print("t(fs), formula and chain kernel(eV/angstrom^2), v/v0, memoryless")
table_t = np.array([0., 25., 50., 100., 200.])
formula = kernel(table_t, m_ni, K_ni)
chain = mode_kernel(table_t, f_ni, g_ni)
recoil = kicked_velocity(table_t, m_ni, m_ni, K_ni, N)
assert np.max(np.abs(formula-chain)) < 1e-7
for row in zip(table_t, formula, chain, recoil,
               np.exp(-friction_ni*table_t/m_ni)):
    print("{:5.0f} {:9.5f} {:9.5f} {:9.5f} {:9.5f}".format(*row))
print(f"temperature: {T:.0f} K; kB*T: {kB*T:.5f} eV")
print(f"rms noise, quantum: {np.sqrt(noise_variance(T)):.4f} eV/angstrom")
print(f"rms noise, classical: {np.sqrt(kB*T*K_ni):.4f} eV/angstrom")
print(f"rms noise at 0 K: {np.sqrt(zero_variance):.4f} eV/angstrom")
print("NEGLECTED EFFECTS (rough nickel inputs)")
print(f"lattice constant: {a:.1f} angstrom")
print(f"elastic constant C11: {C11_rough:.1f} eV/angstrom^3")
print(f"second-plane spring: {K2:.3f} eV/angstrom^2")
print(f"low-frequency drag increase: {100*(friction_far/friction_ni-1):.1f} %")
print(f"linear expansion: {expansion:.1e} 1/K; Grueneisen: {gruneisen:.1f}")
print(f"frequency softening, heating by 300 K from room temperature: {100*softening:.1f} %")
print(f"phonon lifetime: {lifetime:.0f} fs")
print(f"amplitude loss by first kernel zero: {100*lifetime_loss:.1f} %")
print(f"kernel envelope at 1000 fs / K: {100*tail:.2f} %")
print("ALL CHECKS PASSED")
```

Output:

```
TESTS
kernel, chain vs formula, max error / K: 4.3e-13
Newton vs Langevin force, relative error: 5.4e-05
memoryless recoil error, M=m: 0.282
memoryless recoil error, M=20m: 0.026
NICKEL (100) PLANES
spring K (rough input): 4.5 eV/angstrom^2
bond spring k=K/2: 2.25 eV/angstrom^2
atomic mass: 58.69 u
mass m: 6083.1 eV fs^2/angstrom^2
band-top angular frequency w: 0.05440 rad/fs
band-top quantum hbar*w: 0.0358 eV
band-top ordinary frequency: 8.66 THz
sqrt(Km): 165.45 eV fs/angstrom^2
drag spectrum at w/2: 143.29 eV fs/angstrom^2
first zero of kernel: 70.44 fs
t(fs), formula and chain kernel(eV/angstrom^2), v/v0, memoryless
    0   4.50000   4.50000   1.00000   1.00000
   25   3.53687   3.53687   0.78597   0.50664
   50   1.44101   1.44101   0.32023   0.25668
  100  -0.56946  -0.56946  -0.12655   0.06589
  200  -0.12966  -0.12966  -0.02881   0.00434
temperature: 300 K; kB*T: 0.02585 eV
rms noise, quantum: 0.3477 eV/angstrom
rms noise, classical: 0.3411 eV/angstrom
rms noise at 0 K: 0.1849 eV/angstrom
NEGLECTED EFFECTS (rough nickel inputs)
lattice constant: 3.5 angstrom
elastic constant C11: 1.6 eV/angstrom^3
second-plane spring: 0.275 eV/angstrom^2
low-frequency drag increase: 11.6 %
linear expansion: 1.3e-05 1/K; Grueneisen: 2.0
frequency softening, heating by 300 K from room temperature: 2.3 %
phonon lifetime: 2000 fs
amplitude loss by first kernel zero: 1.7 %
kernel envelope at 1000 fs / K: 0.40 %
ALL CHECKS PASSED
```
